# Soft Oxide Breakdown, Drive Current and the Loss of Logic Level

**The argument under review**

The argument concerns a CMOS inverter whose output drives the gate of a second inverter. The gate oxide of the second stage suffers a soft breakdown: a small conducting path forms, and its current at the operating voltage is in the microampere range. The argument then runs as follows.

1. A working gate is an insulated terminal, and the path has ended the insulation.
2. A gate that draws steady current can no longer hold a logic level.
3. The time to the first breakdown is therefore the lifetime of the circuit.

A fallback is offered for readers who find this too severe: the circuit survives as long as the path current is below the saturation current of the transistor that drives the node.

My objection begins at step 2. The gate node is not isolated; a conducting transistor connects it to the supply and can replace the charge that the path removes. Whether the level survives is a question about two currents and a permitted voltage loss, and neither the argument nor its fallback asks it. The fallback can err in the opposite direction, because it compares the path with a current that the driver delivers only after the node has lost a large part of its level.

**What has to be compared**

Let the node have voltage $V$ and capacitance $C$, and let the driver's input be at ground, so that its p-channel transistor pulls the node towards the supply $V_{DD}$. Suppose that the path runs from the damaged gate to the grounded source of the n-channel transistor in the second stage. All voltages of the p-channel device are written as positive magnitudes. Define the level loss $x=V_{DD}-V$, which is also the source-to-drain voltage of the pull-up transistor. Let $I_d(x)$ be its current, less the small off-current of the driver's pull-down transistor, and let $I_b(V)$ be the path current. Charge conservation gives

$$C\frac{dV}{dt}=I_d(V_{DD}-V)-I_b(V).$$

As $V$ rises, the loss $x$ falls, so the first term does not increase. The second current increases with $V$, and it enters with a minus sign. The right side is therefore a strictly decreasing function of $V$. It is positive at $V=0$, where the path carries nothing and the driver is fully on, and negative at $V=V_{DD}$, where the driver has no voltage across it. It has one zero, $V_*$. Below $V_*$ the node charges and above it the node discharges, so the level is stable.

Now let $D$ be the largest loss that the design allows. Because the right side decreases, it is non-negative at $V_{DD}-D$ if and only if $V_{DD}-D\le V_*$. Hence

$$\boxed{V_{DD}-V_*\le D\quad\Longleftrightarrow\quad I_b(V_{DD}-D)\le I_d(D).}$$

Both currents are evaluated at the edge of the allowed range. The shape of the path characteristic does not matter, provided that its current rises with voltage. What the criterion decides is the static level. It says nothing yet about power, or about a node without a driver.

**The drive available at a small loss**

To evaluate $I_d(D)$ I use the gradual-channel approximation with a velocity that saturates. Let $z$ run along the channel, let $\phi(z)$ be the channel potential measured from the source, and let $E=d\phi/dz$. With overdrive $V_o$ (gate drive minus threshold), oxide capacitance per area $C_{ox}$ and width $W$, the mobile charge per length is $WC_{ox}(V_o-\phi)$. The carrier velocity is taken as

$$v=\frac{\mu E}{1+E/E_c},\qquad v_{sat}=\mu E_c .$$

The current is charge per length times velocity. Multiplying by the denominator gives

$$I\left(1+\frac{1}{E_c}\frac{d\phi}{dz}\right)=\mu WC_{ox}(V_o-\phi)\frac{d\phi}{dz}.$$

The steady current is the same at every $z$. Integration from $z=0$, $\phi=0$ to $z=L$, $\phi=x$ yields

$$I\left(L+\frac{x}{E_c}\right)=\mu WC_{ox}\left(V_ox-\frac{x^2}{2}\right).$$

Division by $L$, with $\beta=\mu C_{ox}W/L$ and $V_L=E_cL=v_{sat}L/\mu$, gives

$$I(x)=\beta\,\frac{V_ox-x^2/2}{1+x/V_L}.$$

This holds up to the maximum of the expression. Setting the derivative of the quotient to zero requires

$$(V_o-x)\left(1+\frac{x}{V_L}\right)=\frac{1}{V_L}\left(V_ox-\frac{x^2}{2}\right).$$

The terms $V_ox/V_L$ cancel, leaving $V_o-x-x^2/(2V_L)=0$. Its positive root is

$$x_{sat}=V_L\left(\sqrt{1+\frac{2V_o}{V_L}}-1\right).$$

At a maximum, a quotient equals the ratio of the derivatives of its numerator and denominator. The saturation current is therefore

$$I_{on}=\beta V_L(V_o-x_{sat})=WC_{ox}v_{sat}(V_o-x_{sat}).$$

Beyond $x_{sat}$ the model multiplies this current by $1+\lambda(x-x_{sat})$, a simple allowance for channel-length modulation.

The example has $V_{DD}=1.0$ V, threshold magnitude 0.30 V, and hence $V_o=0.70$ V. The channel is 50 nm long and the pull-up is 0.40 um wide. An electrical oxide thickness of 2.0 nm gives $C_{ox}=1.727$ uF/cm2. With hole mobility 70 cm2/Vs and saturation velocity $8\times10^6$ cm/s, one finds $\beta=967$ uA/V2 and $V_L=0.571$ V. For an allowed loss $D=0.10$ V,

$$I_d(D)=967\,\frac{0.070-0.005}{1+0.10/0.571}\ \text{uA}=53.5\ \text{uA}.$$

Saturation is reached only at $x_{sat}=0.490$ V, where $I_{on}=116$ uA. Less than half of the saturation current is available while the node is still within its budget. This is the fault in the fallback.

The numerical solutions also include subthreshold current. They replace $V_o$ by $s\ln(1+e^{V_o/s})$, with $s=2nkT/q$ and $n=1.4$. At 300 K this changes an overdrive of 0.70 V by about 5 uV, so the formula above is unaffected at the digits quoted.

**The soft path put to the test**

A soft path is represented here by a power law,

$$I_b(V)=I_1\left(\frac{V}{V_{DD}}\right)^p,$$

with $I_1=3$ uA and $p=4$. At the edge of the budget it draws $3\times0.9^4=1.97$ uA. The driver can supply 53.5 uA there, 27 times as much, so the criterion is met with a wide margin.

The actual loss is much smaller than $D$. To first order in $x$, the drive is $\beta V_ox$ and the path current is $I_1(1-px/V_{DD})$. Equating them and collecting the terms in $x$ gives

$$x\simeq\frac{I_1}{\beta V_o+pI_1/V_{DD}}
=\frac{3}{677+12}\ \text{V}=4.36\ \text{mV}.$$

The first term in the denominator is the conductance of the driver; the second is the differential conductance of the path, which relieves the load slightly as the level falls. The full balance gives 4.40 mV. The difference of about 1% has a traceable source: the next term of the drive lowers it by the fraction $x/(2V_o)+x/V_L$, which is 1.1% at this loss. The gate draws steady current, and the node nevertheless holds its level to within half a percent of the supply.

The criterion was also compared with directly solved levels for 108 combinations: pull-up widths of 0.1, 0.4 and 1.0 um, exponents 1, 3 and 5, and twelve values of $I_1$ from 1 to 316 uA. The two verdicts agreed in every case, and the set contained both safe and unsafe paths.

**Where the allowed loss comes from**

The value of $D$ must be justified by the stage that reads the level. Let $V_{IH}$ be the highest input at which the receiver's transfer curve has slope $-1$. Above it, a small input error produces a smaller output error. The budget should satisfy

$$D<V_{DD}-V_{IH},$$

and the remainder, $V_{DD}-D-V_{IH}$, is left for noise. The receiver has the same pull-up as the driver and an n-channel transistor 0.20 um wide, with electron mobility 200 cm2/Vs and saturation velocity $10^7$ cm/s. Its transfer curve gives $V_{IH}=0.537$ V. A loss of 0.10 V therefore leaves 0.363 V in reserve.

When the input is at the edge of the budget, 0.90 V, the receiver's output is only about 14 uV above ground. Its p-channel transistor has a gate drive of 0.10 V, well below threshold, and merely leaks. The following stage returns to within 1.6 uV of the supply. That residue is what an undamaged node would show: an off-current of 1.07 nA divided by a driver conductance of 677 uA/V is 1.6 uV. The loss at the damaged gate is not passed down the chain. This conclusion assumes that the damaged transistor keeps its channel characteristic, which a breakdown spot near the drain or in a very narrow device might not allow.

**Two ohmic paths**

Consider an ohmic path of 12 kohm. At full supply it draws 83 uA, less than $I_{on}=116$ uA, and the fallback would pass it. The criterion does not: at 0.90 V the path draws $0.90/12$ kohm $=75$ uA, more than the available 53.5 uA. The solved level is 0.852 V, a loss of 0.148 V. This breaks the budget, but it is not yet a logic error, since the level remains above $V_{IH}$; part of the noise reserve has been spent. With this driver the smallest admissible resistance is $0.90\ \text{V}/53.5\ \text{uA}=16.8$ kohm.

A path of 3 kohm, representative of a hard breakdown in this model, is a different matter. At full supply it would draw 333 uA, so here the fallback and the criterion both reject the path. The driver goes into saturation and the node settles at 0.359 V. With $\lambda=0.2$ per volt, the drive is $116.1[1+0.2(0.641-0.490)]=120$ uA, which equals $0.359\ \text{V}/3$ kohm. The receiver now puts out 0.986 V where it should put out a low level. Here the breakdown is a circuit failure.

For the soft path and these two ohmic ones, the charging equation was also integrated from an empty node of 2 fF for 1 ns. Each final voltage agreed with the solved level to better than 10 uV.

**The low level, and a path to the drain**

The opposite logic state needs no new principle. A path from the gate of the p-channel transistor to its source at $V_{DD}$ raises a low node. Exchanging the supplies turns the criterion into $I_b(V_{DD}-D)\le I_n(D)$, where $I_n$ is the pull-down current. For the 0.20 um transistor, $\beta=1382$ uA/V2 and $V_L=0.25$ V, so

$$I_n(D)=1382\,\frac{0.065}{1+0.10/0.25}\ \text{uA}=64\ \text{uA}.$$

The budget must now satisfy $D<V_{IL}$, the lowest input at which the receiver's slope is $-1$; here $V_{IL}=0.44$ V. The velocity law used is pessimistic for electrons: with $v=\mu E/\sqrt{1+(E/E_c)^2}$ the current would be 83 uA. The same soft path is again harmless to the level.

A path from gate to drain joins the input and output of the damaged stage. In either logic state these nodes are at opposite levels, and the path pulls them together. Let the path obey the same law in both polarities. Since both nodes lie between the rails, its current cannot exceed $I_b(V_{DD})$. The driver of the gate node has full gate drive; if it can supply this current at loss $D$, the gate node moves by at most $D$. The transistor that holds the drain node then loses at most $D$ of its gate drive. It is therefore sufficient that each holding transistor, with its gate drive reduced by $D$ and the leakage of its opponent subtracted, can carry $I_b(V_{DD})$ at a loss $D$.

For the pull-up, the reduced overdrive is 0.60 V, and the available current becomes $967(0.060-0.005)/1.175=45$ uA. The pull-down can supply more, so 45 uA is the limit. It is a sufficient condition and not a sharp boundary, because the real path voltage is less than $V_{DD}$. The 3 uA path meets it easily. Solving both nodes in both states gives a largest shift of 4.37 mV, slightly below the 4.40 mV of the gate-to-source case. The reason can be seen at first order. If the opposite node has moved by $y$, the path current falls by the fraction $py/V_{DD}$, or $4y$ per volt, while the pull-up at the drain node loses the fraction $y/V_o$, or $1.4y$ per volt. For $p=4$ the reduction of the load wins. It does so only when $p>V_{DD}/V_o\approx1.4$; for an ohmic path of the same strength the order is reversed, 4.47 mV against 4.46 mV.

**What remains true in the pessimistic argument**

The conclusion "not necessarily a failure" depends on a driver of adequate strength. Take the same soft path on a node held by a keeper, a weak pull-up 0.10 um wide and 0.50 um long. Its $\beta$ is 40 times smaller, and its longer channel makes velocity saturation almost irrelevant. At $D=0.10$ V it supplies 1.54 uA, less than the 1.97 uA required. The solved loss is 119 mV. The level is still above $V_{IH}$, but the budget is broken by a path that an ordinary driver hardly notices.

A floating node has no replacement current at all. With only the path acting,

$$C\frac{dV}{dt}=-I_1\left(\frac{V}{V_{DD}}\right)^p.$$

Separating variables and integrating from $V_{DD}$ down to $V_{DD}-D$ gives, for $p\ne1$,

$$t_D=\frac{CV_{DD}^p}{I_1(p-1)}
\left[(V_{DD}-D)^{1-p}-V_{DD}^{1-p}\right].$$

For $C=2$ fF this is $0.222\,(0.9^{-3}-1)$ ns $=83$ ps. If the node must hold its level for 500 ps, it breaks the budget early. The same formula puts the voltage after 500 ps at $(1+0.5/0.222)^{-1/3}=0.675$ V, still above $V_{IH}$; that threshold is reached after about 1.2 ns. A longer hold time would thus turn the loss of margin into a possible logic error.

The path may also grow. Its critical strength follows from equality in the criterion:

$$I_{1c}=\frac{I_d(D)}{(1-D/V_{DD})^p}=\frac{53.5}{0.656}\ \text{uA}=81.5\ \text{uA}.$$

If $I_1$ grows as $e^{t/\tau}$ at fixed $p$, the budget lasts for $\tau\ln(81.5/3)=3.3\tau$ after the path has reached 3 uA. A growing path may become more nearly ohmic. Setting $p=1$ at the end gives a critical strength of 59 uA and a time of $3.0\tau$, so the exponent matters little here. The time constant does matter, and this analysis does not supply it. The first breakdown starts a clock whose rate must be known for the voltage and temperature of use.

Finally, a correct logic level does not imply an acceptable supply current. The soft path costs 2.95 uW while the node is high. If a chip may spend 10 mA on such leakage, about 3400 paths conducting at the same time exhaust it. For the 3 uA path the effect on speed is small: for an ideal input step and fixed capacitance, the rise to 90% of the supply takes 0.64% longer. This does not carry over to a grown path. At $I_1=30$ uA the same rise takes 8% longer and at 70 uA 35% longer, although both paths still meet the level budget.

**How far the numbers can be trusted**

The parameters are rough typical values for low-voltage silicon logic with a thin oxynitride gate. The pull-up's 290 uA per um of width at $x_{sat}$ (320 uA per um at full drain voltage) is modest; strained p-channel devices can deliver more. Soft-breakdown currents at operating voltage vary over orders of magnitude, and 3 uA is meant as a substantial soft path, not as a universal value. Of the corrections to the drive estimated here, the largest is series resistance. With 200 ohm um at each end and everything else fixed, the current at $D$ falls from 53.5 to 36 uA, a loss of about one third. Taken separately, the lower mobility at 373 K gives 40 uA with the pull-up threshold held fixed, a pessimistic choice (a threshold 70 mV lower when hot gives 45 uA), and a threshold increase of 50 mV through ageing gives 49 uA. Tunnelling through the intact oxide, at a rough 10 A/cm2 over the 0.03 um2 of gate area, adds 3 nA, a thousandth of the soft-path current. This density depends exponentially on the physical thickness; 300 A/cm2, possible near 1.2 nm of SiO2, would give 90 nA, still a few percent of the path.

These effects can act together. Combining the three reductions of drive, and subtracting 0.17 uA for a hot pull-down whose threshold has dropped by 160 mV, leaves 27.5 uA. If the path current is doubled to allow for heating and fluctuation, the demand at 0.90 V is 3.9 uA. The margin has shrunk from a factor of 27 to a factor of 7, but the verdict for the static node stands. The receiver's $V_{IH}$ was not recalculated for the hot, aged case, so the noise reserve quoted earlier belongs to the nominal devices. The model also omits drain-induced barrier lowering, which is not negligible at 50 nm. With 0.1 V/V, $V_{IH}$ rises to 0.57–0.59 V. If 0.30 V is the threshold at full drain voltage, the drive at $D$ falls to 46 uA; if it is the threshold at small drain voltage, the off-current rises to 16 nA and the receiver's 14 uV becomes 0.18 mV. The device parameters and the main results are listed in the numerical output below.

**Recommendation**

Step 2 should be withdrawn and step 3 made conditional. For a driven static node, the author should state the allowed loss, evaluate the path at $V_{DD}-D$, and compare it with the driver's current at a source-to-drain voltage of $D$, using the weakest driver, after ageing, at the temperature that leaves the smallest margin. In the example heat lowers the drive; when the supply is close to the threshold, the cold condition can be the worse one, because the threshold magnitude rises on cooling. Keeper-held and floating nodes need their own limits, and the supply-current budget and the timing must be checked separately. The time to first breakdown may then be kept as a conservative lifetime with respect to oxide breakdown, provided that it is described as a choice of margin and not as the moment at which the circuit must fail.

## Computed results

```
Supply: 1.00 V; allowed loss: 0.10 V
Electrical oxide thickness: 2.0 nm
Oxide capacitance: 1.727 uF/cm2
Channel length: 50 nm
Widths, pull-up / pull-down: 0.40 / 0.20 um
Threshold magnitude, both: 0.30 V
Mobility, p / n: 70 / 200 cm2/Vs
Saturation velocity, p / n: 8.0e+06 / 1.0e+07 cm/s
Subthreshold slope factor: 1.4 (no unit)
Channel modulation: 0.2 1/V
Pull-up beta: 966.9 uA/V2
Pull-up VL: 0.571 V
Pull-up saturation voltage: 0.490 V
Pull-up saturation current: 116.1 uA
Pull-up current at allowed loss: 53.49 uA
Soft path at full supply: 3.00 uA
Soft-path exponent: 4 (no unit)
Soft path at allowed level: 1.968 uA
Drive/path ratio there: 27.2
Soft-path level loss, solved: 4.40 mV
Soft-path level loss, linear: 4.36 mV
Receiver V_IH: 0.537 V
Noise reserve beyond budget: 0.363 V
Receiver output at allowed level: 13.6 uV
Next-stage loss from supply: 1.58 uV
Critical soft strength at 1 V: 81.5 uA
Growth time to budget limit: 3.30 tau
12 kohm path at full supply: 83.3 uA
12 kohm path, node level: 0.852 V
3 kohm path, node level: 0.359 V
3 kohm path, receiver output: 0.986 V
Gate-drain sufficient current limit: 45.2 uA
Gate-drain soft path, worst shift: 4.37 mV
Keeper width / length: 0.10 / 0.50 um
Keeper drive at allowed loss: 1.544 uA
Keeper-held node loss: 119.2 mV
Floating-node capacitance: 2.0 fF
Floating-node time to allowed loss: 82.6 ps
Required floating hold time: 500 ps
Series resistance, each side: 200 ohm um
Drive with series resistance: 36.11 uA
Hot temperature: 373.15 K
Drive with hot mobility: 40.23 uA
Drive after 50 mV threshold ageing: 49.37 uA
Pull-down off current, 300 K: 1.07 nA
Off current, hot, threshold -160 mV: 169.0 nA
Combined adverse net drive: 27.54 uA
Doubled path at allowed level: 3.94 uA
Intact-oxide current density: 10 A/cm2
Intact-oxide tunnelling current: 3.00 nA
Rise-time increase to 90% supply: 0.64 %
Static power of soft path: 2.95 uW
Chip leakage budget: 10 mA
Soft paths that spend the budget: 3393
```
